# Variance of bias-instability threshold shifts from Poisson defects with exponential steps: a numerical check

```python
"""
Result under test: for a threshold shift V = sum of N independent exponential
steps of mean eta, with N Poisson of mean m and independent of the steps,
    mean(V) = m*eta   and   variance(V) = 2*eta*mean(V).
Poisson N is obtained from Poisson precursor sites charged independently by
multiphonon capture. Symbols: lam = relaxation energy, dE = energy of the
charged state relative to the neutral state plus reservoir carrier,
kT = thermal energy, S = lam/(phonon energy), depth = distance from channel,
eot = SiO2-equivalent thickness of the whole gate stack.
Energies are in eV, shifts in mV, times in s unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.stats import binom, gamma, norm, poisson
from scipy.special import gammaln

# Rough device values and chosen model parameters
temperature = 398.0
length_nm, width_nm = 50.0, 100.0
eot_nm, depth_nm, kappa = 1.5, 0.5, 3.9
density_cm2 = 1.0e12
field_MVcm = 6.0
breakdown_MVcm = 10.0       # rough scale only
eta = 2.0
lam_mean, lam_sd = 4.0, 0.6
prefactor = 1.0e10
phonon = 0.05
count_spread = 0.10
depth_halfwidth_nm = 0.3
t_short, t_long = 1.0, 1.0e3
delay_short, delay_long = 1.0e-3, 1.0

kT = const.k * temperature / const.e
area_nm2 = length_nm * width_nm
sites = density_cm2 * area_nm2 * 1e-14
field_V_nm = field_MVcm * 0.1
level_shift = field_V_nm * depth_nm


def barrier(lam, dE):
    return (lam + dE) ** 2 / (4 * lam)


def occupation(lam, dE, time, start=0.0, factor=1.0):
    capture = factor * prefactor * np.exp(-barrier(lam, dE) / kT)
    emission = factor * prefactor * np.exp(-barrier(lam, -dE) / kT)
    final = capture / (capture + emission)
    return final + (start - final) * np.exp(-(capture + emission) * time)


lam_grid = np.linspace(lam_mean - 6 * lam_sd, lam_mean + 6 * lam_sd, 2401)
lam_weight = norm.pdf(lam_grid, lam_mean, lam_sd)
lam_weight /= lam_weight.sum()


def average(values):
    return float(np.sum(lam_weight * values))


# Barrier formula against a numerical crossing of the two parabolas
for lam_test, dE_test in [(4.0, 0.3), (2.5, -0.4)]:
    q_cross = brentq(lambda q: lam_test * q**2
                     - lam_test * (q - 1)**2 - dE_test, -2, 3)
    assert abs(lam_test * q_cross**2 - barrier(lam_test, dE_test)) < 1e-10
    assert abs(lam_test * q_cross**2 - dE_test
               - barrier(lam_test, -dE_test)) < 1e-10

# Two-state solution against the exponential of the rate matrix
kc = prefactor * np.exp(-barrier(4.0, 0.05) / kT)
ke = prefactor * np.exp(-barrier(4.0, -0.05) / kT)
generator = np.array([[-kc, ke], [kc, -ke]])
state = expm(generator * 300.0) @ np.array([0.8, 0.2])
assert abs(state[1] - occupation(4.0, 0.05, 300.0, 0.2)) < 1e-10

# Mean charged numbers after stress and after removal of the field
p_short = average(occupation(lam_grid, 0.0, t_short))
p_stress_grid = occupation(lam_grid, 0.0, t_long)
p_long = average(p_stress_grid)
p_delay = average(occupation(lam_grid, level_shift, delay_short,
                             p_stress_grid))
p_recovered = average(occupation(lam_grid, level_shift, delay_long,
                                 p_stress_grid))
m_short, m_long = sites * p_short, sites * p_long
m_delay, m_recovered = sites * p_delay, sites * p_recovered

# Independent charging of a Poisson number of sites gives a Poisson number
n_all = np.arange(0, 201)
site_pmf = poisson.pmf(n_all, sites)
thinned = np.array([np.sum(site_pmf * binom.pmf(k, n_all, p_long))
                    for k in range(61)])
assert np.max(np.abs(thinned - poisson.pmf(np.arange(61), m_long))) < 1e-10

# Moments by quadrature of the full distribution (zero atom adds nothing)
shift_grid = np.linspace(0.0, 300.0, 30001)
density = np.zeros_like(shift_grid)
for n in range(1, 101):
    density += poisson.pmf(n, m_long) * gamma.pdf(shift_grid, n, scale=eta)
step = shift_grid[1] - shift_grid[0]


def integrate(values):
    return float(step * (values.sum() - 0.5 * (values[0] + values[-1])))


mean_quad = integrate(shift_grid * density)
var_quad = integrate(shift_grid**2 * density) - mean_quad**2
assert abs(integrate(density) + np.exp(-m_long) - 1) < 1e-5
assert abs(mean_quad / (m_long * eta) - 1) < 1e-5
assert abs(var_quad / (2 * eta * mean_quad) - 1) < 1e-5

# Simulation of individual sites, each with its own relaxation energy
rng = np.random.default_rng(20)
devices = 100000
site_count = rng.poisson(sites, devices)
owner = np.repeat(np.arange(devices), site_count)
lam_site = rng.normal(lam_mean, lam_sd, owner.size)
p_site = occupation(lam_site, 0.0, t_long)


def simulate(probability):
    hosts = owner[rng.random(owner.size) < probability]
    steps = rng.exponential(eta, hosts.size)
    shifts = np.bincount(hosts, weights=steps, minlength=devices)
    return shifts, np.bincount(hosts, minlength=devices)


shift_stress, count_stress = simulate(p_site)
shift_rec, count_rec = simulate(
    occupation(lam_site, level_shift, delay_long, p_site))
ratio_stress = shift_stress.var() / shift_stress.mean()
ratio_rec = shift_rec.var() / shift_rec.mean()
ratio_equal = eta * count_stress.var() / count_stress.mean()
# Sampling errors of these ratios are below one percent
assert abs(shift_stress.mean() / (m_long * eta) - 1) < 0.01
assert abs(shift_rec.mean() / (m_recovered * eta) - 1) < 0.02
assert abs(ratio_stress / (2 * eta) - 1) < 0.03
assert abs(ratio_rec / (2 * eta) - 1) < 0.04
assert abs(ratio_equal / eta - 1) < 0.03

# Electrostatics: atomic-unit formulas against a finite-difference solution
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
hartree = const.physical_constants["Hartree energy in eV"][0]
T_au, x_au, A_au = eot_nm/bohr_nm, depth_nm/bohr_nm, area_nm2/bohr_nm**2
sheet_step_eV = hartree * 4*np.pi*(T_au - x_au)/(kappa*A_au)
pair_eV = hartree * 4*np.pi*x_au*(T_au - x_au)/(kappa*A_au*T_au)
cells = 300
h = eot_nm * 1e-9 / cells
node = int(round(cells * depth_nm / eot_nm))
laplace = (np.diag(-2*np.ones(cells-1)) + np.diag(np.ones(cells-2), 1)
           + np.diag(np.ones(cells-2), -1))
source = np.zeros(cells - 1)
source[node-1] = -h*const.e/(const.epsilon_0*kappa*area_nm2*1e-18)
potential = np.linalg.solve(laplace, source)
assert abs(potential[node-1] / pair_eV - 1) < 1e-6
assert abs(potential[0] / h * eot_nm*1e-9 / sheet_step_eV - 1) < 1e-6


# Variance relative to 2*eta*mean for any count law, exponential steps
def count_factor(counts, pmf):
    mean = np.sum(counts * pmf)
    variance = np.sum((counts - mean)**2 * pmf)
    return float((mean + variance) / (2 * mean)), float(mean)


factor_fixed, _ = count_factor(n_all, binom.pmf(n_all, round(sites), p_long))
assert abs(factor_fixed - (1 - p_long/2)) < 1e-9
mixed = 0.5*(poisson.pmf(n_all, m_long*(1-count_spread))
             + poisson.pmf(n_all, m_long*(1+count_spread)))
factor_spread, _ = count_factor(n_all, mixed)
assert abs(factor_spread - (1 + m_long*count_spread**2/2)) < 1e-9


# Repulsion: responsive sites in equilibrium, pair energy for each pair.
# Each charge is smeared over the gate area, which overestimates the effect
# of repulsion between point charges on the mean and on the variance ratio.
def repelling(pair_energy):
    result = np.zeros(n_all.size)
    for n in n_all:
        k = np.arange(n + 1)
        logw = (gammaln(n+1) - gammaln(k+1) - gammaln(n-k+1)
                - pair_energy*k*(k-1)/(2*kT))
        weight = np.exp(logw - logw.max())
        result[:n+1] += poisson.pmf(n, 2*m_long)*weight/weight.sum()
    return count_factor(n_all, result)


factor_free, mean_free = repelling(0.0)
assert abs(factor_free - 1) < 1e-9 and abs(mean_free/m_long - 1) < 1e-9
factor_repel, mean_repel = repelling(pair_eV)

# Depth spread: level alignment and step both depend on depth. All depths
# share one rate prefactor, so slower carrier tunnelling to deeper sites,
# which would lower the mean shift further, is left out.
nodes, weights = np.polynomial.legendre.leggauss(24)
depths = depth_nm + depth_halfwidth_nm * nodes
step_depth = eta * (eot_nm - depths) / (eot_nm - depth_nm)
p_depth = np.array([average(occupation(
    lam_grid, -field_V_nm*(d-depth_nm), t_long)) for d in depths])
charged = 0.5 * weights * p_depth
mean_depth = sites * np.sum(charged * step_depth)
ratio_depth = 2*np.sum(charged*step_depth**2)/np.sum(charged*step_depth)
mean_step_depth = np.sum(charged*step_depth)/np.sum(charged)


# Thermal average of squared equal-number overlaps of displaced oscillators
def thermal_overlap(S, thermal, nmax):
    S = np.asarray(S, dtype=float)
    z = np.exp(-phonon / thermal)
    previous, current = np.zeros_like(S), np.ones_like(S)
    total = np.zeros_like(S)
    for n in range(nmax + 1):
        total = total + (1-z)*z**n*np.exp(-S)*current**2
        previous, current = current, ((2*n+1-S)*current-n*previous)/(n+1)
    return total


def classical_overlap(lam, thermal):
    return (phonon/np.sqrt(4*np.pi*lam*thermal)
            * np.exp(-lam/(4*thermal)))


dim = 80
lower = np.diag(np.sqrt(np.arange(1, dim)), 1)
displace = expm(np.sqrt(2.0)*(lower.T-lower))
z_test = np.exp(-phonon/kT)
direct = np.sum((1-z_test)*z_test**np.arange(dim)*np.diag(displace)**2)
assert abs(direct/thermal_overlap(2.0, kT, 200) - 1) < 1e-8
hot = 20*phonon
assert abs(thermal_overlap(8.0, hot, 1500)
           / classical_overlap(8*phonon, hot) - 1) < 2e-3
quantum = (thermal_overlap(lam_grid/phonon, kT, 250)
           / classical_overlap(lam_grid, kT))
quantum_mid = float(np.interp(lam_mean, lam_grid, quantum))
mean_quantum = sites*eta*average(
    occupation(lam_grid, 0.0, t_long, factor=quantum))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Temperature", temperature, "K")
show("Thermal energy", kT, "eV")
show("Gate length", length_nm, "nm")
show("Gate width", width_nm, "nm")
show("Equivalent thickness of stack", eot_nm, "nm")
show("Defect depth", depth_nm, "nm")
show("Relative permittivity", kappa)
show("Precursor density", density_cm2, "cm^-2")
show("Mean precursor sites per device", sites)
show("Stress field", field_MVcm, "MV/cm")
show("Level shift on field removal", level_shift, "eV")
show("Mean step eta", eta, "mV")
show("Smeared-charge step", 1000*sheet_step_eV, "mV")
show("Mean relaxation energy", lam_mean, "eV")
show("Relaxation-energy standard deviation", lam_sd, "eV")
show("Mean-energy defect barrier at resonance", barrier(lam_mean, 0), "eV")
show("Rate prefactor", prefactor, "s^-1")
for label, time, m in [("Short stress", t_short, m_short),
                       ("Long stress", t_long, m_long),
                       ("Recovery after long stress", delay_long,
                        m_recovered)]:
    show(label + ", time", time, "s")
    show(label + ", mean charged defects", m)
    show(label + ", mean shift", m*eta, "mV")
    show(label + ", standard deviation", np.sqrt(2*m)*eta, "mV")
show("Long stress, charging probability", p_long)
show("Long stress, variance by quadrature", var_quad, "mV^2")
show("Long stress, variance/mean by quadrature", var_quad/mean_quad, "mV")
show("Simulated devices", devices, digits=6)
show("Simulation, stress variance/mean", ratio_stress, "mV")
show("Simulation, recovery variance/mean", ratio_rec, "mV")
show("Simulation, equal steps variance/mean", ratio_equal, "mV")
show("Fixed site number, variance/(2 eta mean)", factor_fixed)
show("Relative spread of mean count", count_spread)
show("Spread count, variance/(2 eta mean)", factor_spread)
show("Smeared-charge pair repulsion energy", 1000*pair_eV, "meV")
show("Smeared-charge repulsion, mean shift", eta*mean_repel, "mV")
show("Smeared-charge repulsion, variance/(2 eta mean)", factor_repel)
show("Depth half-width", depth_halfwidth_nm, "nm")
show("Depth spread, mean shift", mean_depth, "mV")
show("Depth spread, mean charged step", mean_step_depth, "mV")
show("Depth spread, variance/mean", ratio_depth, "mV")
show("Read delay", delay_short, "s")
show("Charge lost in read delay", 100*(1-m_delay/m_long), "%")
show("Phonon energy", phonon, "eV")
show("Nuclear tunnelling rate factor at mean energy", quantum_mid)
show("Mean shift with nuclear tunnelling", mean_quantum, "mV")
show("Stress field/rough breakdown scale", field_MVcm/breakdown_MVcm)
print("PASS")
```

It prints:

```
Temperature: 398 K
Thermal energy: 0.0343 eV
Gate length: 50 nm
Gate width: 100 nm
Equivalent thickness of stack: 1.5 nm
Defect depth: 0.5 nm
Relative permittivity: 3.9
Precursor density: 1e+12 cm^-2
Mean precursor sites per device: 50
Stress field: 6 MV/cm
Level shift on field removal: 0.3 eV
Mean step eta: 2 mV
Smeared-charge step: 0.928 mV
Mean relaxation energy: 4 eV
Relaxation-energy standard deviation: 0.6 eV
Mean-energy defect barrier at resonance: 1 eV
Rate prefactor: 1e+10 s^-1
Short stress, time: 1 s
Short stress, mean charged defects: 3.573
Short stress, mean shift: 7.147 mV
Short stress, standard deviation: 5.347 mV
Long stress, time: 1000 s
Long stress, mean charged defects: 16.81
Long stress, mean shift: 33.62 mV
Long stress, standard deviation: 11.6 mV
Recovery after long stress, time: 1 s
Recovery after long stress, mean charged defects: 7.335
Recovery after long stress, mean shift: 14.67 mV
Recovery after long stress, standard deviation: 7.66 mV
Long stress, charging probability: 0.3362
Long stress, variance by quadrature: 134.5 mV^2
Long stress, variance/mean by quadrature: 4 mV
Simulated devices: 100000
Simulation, stress variance/mean: 3.997 mV
Simulation, recovery variance/mean: 4.009 mV
Simulation, equal steps variance/mean: 2.004 mV
Fixed site number, variance/(2 eta mean): 0.8319
Relative spread of mean count: 0.1
Spread count, variance/(2 eta mean): 1.084
Smeared-charge pair repulsion energy: 0.3093 meV
Smeared-charge repulsion, mean shift: 31.26 mV
Smeared-charge repulsion, variance/(2 eta mean): 0.9499
Depth half-width: 0.3 nm
Depth spread, mean shift: 31.39 mV
Depth spread, mean charged step: 1.724 mV
Depth spread, variance/mean: 3.505 mV
Read delay: 0.001 s
Charge lost in read delay: 5.178 %
Phonon energy: 0.05 eV
Nuclear tunnelling rate factor at mean energy: 3.563
Mean shift with nuclear tunnelling: 38.76 mV
Stress field/rough breakdown scale: 0.6
PASS
```
